Oxide breakdown as lattice percolation: union-find against the straight-column model

A thin oxide between two electrodes collects defects while it is under electrical stress. Each defect is harmless alone, but a chain of them across the film carries current, and the film breaks down when the first such chain is complete. Two films of equal size fail at different defect counts, because the chain is a matter of chance. How many defects per volume does the first chain need, and how good is the simple estimate that counts only straight vertical chains?

**Model and conventions**

The film is cut into cubic cells of side a, in n layers of N = L × L cells, M = nN cells in all. Cells become defective one at a time, in uniformly random order and without repetition. Two defects are in contact if their cells share a face. Every cell of layer 1 touches the bottom electrode and every cell of layer n the top one. The side walls are periodic: a cell at x = L−1 is a neighbour of the cell at x = 0, and likewise in y.

Let K be the number of defects at which the electrodes are first joined. The critical density is

n_c = E[K] / (M a³),

where E is the average over random orders. K_col is the count, for the same order, at which some vertical column of n cells is first wholly defective.

**The scheme**

Give each cell a node, and each electrode a node too: B (bottom) and T (top). Union-find keeps the active nodes in disjoint sets, each stored as a tree whose root names the set.

```
contacts[c] = face neighbours of c, plus B or T if c touches it

function find(i):
    while parent[i] ≠ i:
        parent[i] = parent[parent[i]]
        i = parent[i]
    return i

parent[all cells] = EMPTY;  parent[B] = B;  parent[T] = T
size[all nodes] = 1
count = 0
for c in random permutation of the cells:
    count = count + 1
    parent[c] = c
    for t in contacts[c] with parent[t] ≠ EMPTY:
        r = find(c);  s = find(t)
        if r ≠ s:
            if size[r] < size[s]: swap r and s
            parent[s] = r
            size[r] = size[r] + size[s]
    if find(B) = find(T): return count
```

The result rests on an invariant: after each insertion, two active nodes have the same root if and only if a chain of contacts between active nodes joins them. It holds at the start, when B and T are alone. A new cell creates contacts only with its active neighbours. Merging their sets with the new cell joins what these contacts join, and nothing else. So the first common root of B and T appears at K. A chain from B to T might revisit an electrode on its way, but the stretch from its last visit to B up to the next visit to T consists of defects alone, and this is the breakdown path.

K_col comes from the same permutation. Write into each cell its place in the order. A column is complete at the largest place among its n cells, and K_col is the smallest of these N maxima.

**Cost**

The depth of a node grows by one only when its tree is hung below the root of another tree at least as large. Its set then at least doubles. A set holds at most M + 2 nodes, so no depth exceeds log₂(M+2). The shortcut inside find moves nodes towards the root and never deepens the tree. With six contacts per cell, a run costs at most of order K log M operations after a setup of order M. Repeating a full connectivity search after every defect would cost of order KM.

**The straight-column model**

It helps to replace the count by a probability. Give every cell an independent label u, uniform between 0 and 1, and activate cells in order of increasing u. The order is then uniformly random, and at level p each cell is defective with probability p, independently of the others. Let p* be the level at breakdown.

A column is complete at level p with probability pⁿ. Columns share no cells, so they are independent, and the film survives if all N columns are incomplete:

1 − F_col(p) = (1 − pⁿ)^N.

The mean of a non-negative variable is the integral of its survival probability. With t = pⁿ, hence dp = (1/n) t^(1/n−1) dt,

E[p*_col] = ∫₀¹ (1 − pⁿ)^N dp
= (1/n) ∫₀¹ t^(1/n−1) (1 − t)^N dt
= (1/n) Γ(1/n) Γ(N+1) / Γ(N+1+1/n)
= Γ(1+1/n) Γ(N+1) / Γ(N+1+1/n).

The third line is the beta integral and the fourth uses xΓ(x) = Γ(1+x).

To return to counts, note that p* is the K-th smallest of M uniform labels. The labels cut the unit interval into M + 1 gaps of equal mean length 1/(M+1), so the k-th smallest has mean k/(M+1). The ordering of the cells is independent of the sorted label values, so E[p*] = E[K]/(M+1), and

E[K_col] = (M+1) Γ(N+1) Γ(1+1/n) / Γ(N+1+1/n).

Two limits can be read off. For n = 1 this gives (N+1)/(N+1) = 1: the first defect shorts a one-cell film. For N = 1 it gives (n+1)/(1+1/n) = n: the only column must fill completely. For large N the ratio of Gamma functions tends to N^(−1/n), so that

E[K_col] ≈ M Γ(1+1/n) N^(−1/n).

A larger film therefore fails at a lower density, because it offers more columns, and the effect weakens as the film gets thicker.

Breakdown data are often drawn as W = ln(−ln(1−F)) against the logarithm of stress time or injected charge, a Weibull plot. The model has no clock, so ln p takes the place of that axis here. For columns W = ln N + ln(−ln(1−pⁿ)). For small pⁿ the last term is n ln p, and the slope is n. If the defect fraction grows with time t as p ∝ t^α, the slope against ln t is α times the slope against ln p.

**Why percolation fails earlier**

A complete column is itself a connecting chain. Hence, for every order of insertion,

K ≤ K_col.

For n = 2 the two are equal. Any chain must step from layer 1 to layer 2, and the two cells of that step form a complete column.

For n ≥ 3 sideways steps matter. To find their first effect, let A_k be the number of sets of k cells that connect the electrodes. Then

F(p) = Σ_k A_k p^k (1−p)^(M−k).

A connecting set has a cell in every layer, because a chain changes layer by one at a time. With n cells there is one per layer, all steps are vertical, and A_n = N.

With n + 1 cells there are two kinds of set. The first is a column plus any other cell. There are N(M−n) of these, and none is counted twice, since two columns need 2n cells. The second kind contains no column. One layer then holds two cells, and the chain must enter that layer through one and leave through the other, so they are neighbours. If this were layer 1 or layer n, the cells in line with the rest of the chain would already form a column. That leaves n − 2 layers, N positions for the lower part and, for L ≥ 3, four distinct directions:

A_(n+1) = N(M−n) + 4N(n−2).

In F, the factor (1−p)^(M−n) multiplying A_n pⁿ contributes −(M−n)N to the coefficient of p^(n+1). This cancels the first kind of set. Since −ln(1−F) = F + F²/2 + …, and F² starts only at p^(2n), we obtain

−ln(1−F) = N pⁿ [1 + 4(n−2)p + O(p²)] (n ≥ 3, L ≥ 3).

The bracket grows with p at small p, so the local Weibull slope there lies above n. The expansion is useful only if 4(n−2)p is small. At breakdown of a film a few cells thick it is not, and the simulation is needed.

**From counts to a failure distribution**

A simulation delivers a list of counts K. At level p the number of defects is binomial with M trials, and the film has failed if that number is at least K. Therefore

F(p) = average over runs of P(Binomial(M, p) ≥ K) = average of I_p(K, M−K+1),

where I is the regularized incomplete beta function. This gives a smooth curve, from which medians and slopes follow without histograms. It does not create information about rare early failures: when F is far below one over the number of runs, the curve is governed by the few smallest counts.

**A small reference case**

An implementation can be compared with a lattice small enough to enumerate. Take L = 2, n = 4, so M = 16. The first k defects are a random k-cell set, and E[K] is the sum over k of P(K > k), so

E[K] = Σ_(k=0)^M [1 − A_k / C(M,k)],

where C(M,k) is the binomial coefficient. Going through all 2¹⁶ states gives E[K] = 9.372. Union-find over 4000 random orders gives 9.40 ± 0.03, where the error here and below is one standard error of the mean. For columns, the Gamma formula reduces to

E[K_col] = 17 × 4! / (1.25 × 2.25 × 3.25 × 4.25) = 10.503,

and the enumeration gives the same value.

**Worked example: a 4 nm tunnel oxide**

Take the SiO₂ tunnel oxide of a charge-trap memory cell, with the rough dimensions of a small planar cell: 20 nm × 20 nm in area and 4 nm thick. The defect cell is given a side of 1 nm. Then n = 4, N = 400 and M = 1600.

The column model gives

E[K_col] ≈ 1600 × Γ(5/4) × 400^(−1/4) = 324.3,

and the full Gamma formula gives 324.4. The film volume is 1600 nm³ = 1.6 × 10⁻¹⁸ cm³, so the critical density is 324.4 / (1.6 × 10⁻¹⁸ cm³) = 2.03 × 10²⁰ cm⁻³.

Union-find over 3000 orders gives E[K] = 253.0 ± 1.1, which is 1.58 × 10²⁰ cm⁻³. The ratio is 253.0/324.4 = 0.78: in this model the straight-column estimate is too high by 28% of the percolation value.

Single films scatter much more than the mean is uncertain. The standard deviation of K is 61 defects, or 24% of the mean, and 61/√3000 = 1.1 is the error quoted. A relative error of 1% needs about (0.24/0.01)² ≈ 580 runs.

The median defect fraction is 0.160 ± 0.001 for percolation. For columns, setting F_col = 1/2 gives p = (1 − 2^(−1/400))^(1/4) = 0.204. At p = 0.160 the column model has −ln(1−F_col) ≈ 400 × 0.1602⁴ = 0.26, while percolation has ln 2 = 0.69 by definition of the median. The ratio is 2.6 to 2.7, uncertain by about 0.1 through the sampling error of the median. The first-detour bracket gives 1 + 8 × 0.1602 = 2.28. Its correction term, 1.28, is not small, so the omitted terms cannot be neglected, and the closeness of the two numbers does not show that single sideways steps dominate.

The local Weibull slope at the median, from a central difference over ±2% in p, is 4.6 ± 0.1 for percolation, against 4.00 for columns. For this film, reading n off the slope against ln p would thus overestimate the number of layers, if defects connect as in this model. A slope measured against ln t must first be divided by the growth exponent α.

**Thickness and area**

With the area held at 400 cells, the mean defect fraction E[K]/M changes with thickness as follows. The percolation values come from 500 runs each, 3000 for n = 4.

```
n   percolation       column   ratio
2   0.045 ± 0.001     0.044    1.02
3   0.110 ± 0.002     0.121    0.91
4   0.158 ± 0.001     0.203    0.78
6   0.221 ± 0.002     0.342    0.65
8   0.254 ± 0.001     0.445    0.57
```

For n = 2 the true ratio is 1, and the excess is sampling error. Beyond that the column model loses ground steadily. At fixed N its fraction, close to Γ(1+1/n) N^(−1/n), tends to 1 as n grows, because a long column must fill without a single gap. A percolating chain can walk round gaps, so its fraction rises more slowly. For tens of layers it levels off near the bulk site-percolation threshold of the simple cubic lattice, about 0.31; at this area the median is about 0.33 for n = 64. At fixed N it tends to 1 only as a formal limit, since a single layer without defects blocks every chain, but for N = 400 this needs an astronomically large number of layers. The column formula is exact for two layers and, at this area, about 10% too high for three. For thicker films it serves only as an upper bound.

For area, the column model obeys exact weakest-link scaling: survival at area 4N is the fourth power of survival at N. For percolation this is approximate, since chains may cross the border between parts. At the median level of the 20 × 20 film, 10 × 10 films with their own periodic walls have a survival whose fourth power is 0.477. The whole film has 0.500 by the choice of level, and the joint sampling error is 0.015. At this precision no departure from the scaling is established.

**What counts as a contact**

If cells sharing an edge or a corner also connect, each cell has nine partners in the next layer. There are then N × 9^(n−1) shortest chains (L ≥ 3). Treating them as independent divides the column count by 9^(3/4), giving 324.3/5.20 = 62. Simulation with 1000 orders gives 71.0 ± 0.7, or 4.4 × 10¹⁹ cm⁻³, 72% below the face-contact value. The simulated count exceeds the estimate even though longer chains can only lower it. The excess comes from shared cells: chains that overlap tend to be complete together, so they offer fewer separate chances than independent ones.

The choice of contact rule is thus a physical input, and tunnelling between defects gives a guide to it. In atomic units an electron at depth φ below the barrier top has the decay constant κ = √(2mφ), and the hopping probability over a distance d scales as exp(−2κd). Take a trap depth of 3 eV and a mass of 0.5 electron masses, both rough; then κ ≈ 6.3 nm⁻¹. The centres of edge-sharing cells are √2 a apart instead of a, so relative to a face contact

exp[−2κa(√2 − 1)] = exp(−5.2) ≈ 0.006.

For a corner contact, with √3 in place of √2, the factor is about 10⁻⁴. A field of 10 MV/cm, which is 1 V/nm, lowers the mean barrier over a 1 nm hop along the field by 0.5 eV. With 2.5 eV used for all contacts, the factors become 0.009 and 2 × 10⁻⁴. A sideways hop runs across the field and keeps the full 3 eV; compared with it, an edge contact between layers has a factor of about 0.03. These factors assume that every defect sits at the centre of its cell. If positions are random within the cells, an edge pair is closer than a face pair in about one case in four, and the mean edge rate is about 0.08 of the mean face rate, so the separation is much less sharp. With centred defects, face contact suits a breakdown criterion set at high current. A criterion sensitive to currents some tens to hundreds of times smaller would begin to respond to diagonal chains, and so at a lower density.

**Beside a real device**

The thickness above is in the range of real charge-trap cells, but many of these have a larger area, layered or nitrided tunnel dielectrics and curved geometries, which the example ignores. A density near 10²⁰ cm⁻³ is far above that of a good fresh thermal oxide, and its value is tied to the assumed cell size. Real films also break the assumptions of uniform thickness and random creation. The following changes in critical density are relative to 1.58 × 10²⁰ cm⁻³, with one assumption altered at a time and 800 to 1000 runs each.

- Cell side 0.8 nm in the same film (n = 5, L = 25): +123%. The defect fraction rises from 0.158 to 565/3125 = 0.181, and each cell has only 0.512 of the former volume.
- A patch of 10% of the area one cell thinner, with defects still created uniformly: −7%.
- The same patch, with all defects created inside it: −89%, averaged over the whole oxide. This is the limit in which the higher field in the thin part controls creation completely. Breakdown then needs only 27 defects.
- One new defect in five born beside a randomly chosen older one: −27%.
- Open instead of periodic side walls: +1.5%, with an error of about 0.9%.

The smaller cell and the confinement of all defects to the thin patch thus change the density more than the choice between columns and percolation does. Clustered creation changes it by a similar amount. Temperature and field also set how fast defects appear. That changes the time to breakdown, but it changes the critical count only if it alters where defects form or which contacts conduct.

**Numerical stability and failure modes**

The union-find part uses integers and has no rounding error. The formulas need some care. Evaluate the Gamma ratio through logarithms of Gamma, since Γ(401) overflows double precision. For small pⁿ compute ln(1−pⁿ) with a log1p routine, because 1 − pⁿ loses the digits of pⁿ.

The scheme itself fails in these situations:

- Defects that anneal. Union-find can merge sets but not split them, so removing a defect requires a rebuild or another data structure.
- Repeated cells. Drawing cells with replacement counts hits instead of defects, which inflates K. In the scheme above, inserting an active cell again also resets its parent, which can cut a connected set apart.
- Periodicity applied to the vertical direction. Layer 1 then touches layer n, and two defects can short the film.
- Cluster sizes read from the sets. All clusters touching the same electrode share one root, so the sets give the connection correctly but not the sizes of separate defect clusters.
- Very narrow lattices. For L = 2 the neighbours at +1 and −1 coincide. The algorithm still works, but the factor 4 in the detour term does not hold.
